# Hyperfine Enhancement of the Transverse Nuclear Response in the NV ms = 0 State: verification in Python

```python
"""
Result under test: for an electron spin S=1 held in its ms=0 branch, a nucleus
responds to a transverse field with the signed gyromagnetic ratio
    gamma_perp = gamma_n * (1 + alpha),  alpha = 2 gamma_e A_perp / (gamma_n D)
at low field. Hamiltonian, in MHz with fields in tesla:
    H = D Sz^2 + gamma_e B.S - gamma_n B.I + A_par Sz Iz
        + A_perp (Sx Ix + Sy Iy) + P Iz^2 + E (Sx^2 - Sy^2)
D: zero-field splitting; A_par, A_perp: hyperfine couplings; P: nuclear
quadrupole coupling; E: transverse strain; gamma_e > 0, gamma_n signed.
The formulas are compared with diagonalization and time propagation of H.
"""
import numpy as np
from scipy import constants as const


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return (raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(m)


def operators(nuclear_spin):
    dim = int(round(2 * nuclear_spin + 1))
    electron = [np.kron(s, np.eye(dim)) for s in spin_matrices(1)]
    nucleus = [np.kron(np.eye(3), s) for s in spin_matrices(nuclear_spin)]
    return electron, nucleus


def hamiltonian(field, D, ge, gn, a_par, a_perp, P=0.0, E=0.0, spin=0.5):
    S, I = operators(spin)
    H = D * S[2] @ S[2] + P * I[2] @ I[2] + E * (S[0] @ S[0] - S[1] @ S[1])
    H = H + a_par * S[2] @ I[2] + a_perp * (S[0] @ I[0] + S[1] @ I[1])
    for k in range(3):
        H = H + field[k] * (ge * S[k] - gn * I[k])
    return H


def static_response(bx, **parameters):
    """Signed gamma_perp from the splitting of the two lowest levels, I=1/2."""
    energy, states = np.linalg.eigh(hamiltonian((bx, 0, 0), **parameters))
    ix = operators(0.5)[1][0]
    lowest = states[:, 0]
    orientation = np.sign(np.real(lowest.conj() @ ix @ lowest))
    return orientation * (energy[1] - energy[0]) / bx


def dressed_state(energy, states, product_index):
    k = np.argmax(np.abs(states[product_index]))
    return energy[k], states[:, k]


# ---- rough parameters of an NV centre with a nitrogen-15 nucleus ----
ge = (abs(const.physical_constants["electron g factor"][0])
      * const.physical_constants["Bohr magneton"][0] / const.h / 1e6)
D, a_perp, a_par, gn = 2870.0, 3.7, 3.0, -4.3
model = dict(D=D, ge=ge, gn=gn, a_par=a_par, a_perp=a_perp)
alpha = 2 * ge * a_perp / (gn * D)
gamma_low = gn * (1 + alpha)
S, I = operators(0.5)

# ---- operator formula against an exact effective Hamiltonian, I=1 ----
def effective_error(scale):
    bx, by, bz = 0.7 * scale, 0.4 * scale, 0.3
    H = hamiltonian((bx, by, bz), 1.0, 1.0, 0.0, 0.0, scale, spin=1)
    energy, states = np.linalg.eigh(H)
    left, _, right = np.linalg.svd(states[3:6, :3])
    rotation = left @ right
    exact = rotation @ np.diag(energy[:3]) @ rotation.conj().T
    ix, iy, iz = spin_matrices(1)
    kx, ky = bx * np.eye(3) + scale * ix, by * np.eye(3) + scale * iy
    formula = (-(kx @ kx + ky @ ky) + scale**2 * bz * iz) / (1 - bz**2)
    return np.linalg.norm(exact - formula)

error_ratio = effective_error(0.02) / effective_error(0.01)
assert 15 < error_ratio < 17, error_ratio

# ---- low-field static response, its sign, and the A_par correction ----
weak = 1e-5
gamma_exact = static_response(weak, **model)
assert abs(gamma_exact / gamma_low - 1) < 2e-3
par_exact = (gamma_exact - gn) / (gn * alpha) - 1
par_formula = a_par / (2 * D)
assert abs(par_exact - par_formula) < 1e-5
flipped = static_response(weak, **{**model, "a_perp": -a_perp})
assert abs(flipped / (gn * (1 - alpha)) - 1) < 2e-3

# ---- electron polarization and saturation in a strong transverse field ----
strong = 0.020
electron_x, _, electron_z = spin_matrices(1)
_, electron_states = np.linalg.eigh(D * electron_z @ electron_z
                                    + ge * strong * electron_x)
ground = electron_states[:, 0]
sx_exact = np.real(ground.conj() @ electron_x @ ground)
sx_formula = -2 * ge * strong / np.sqrt(D**2 + 4 * (ge * strong)**2)
assert abs(sx_exact - sx_formula) < 1e-10
gamma_strong = static_response(strong, **model)
gamma_mean_field = gn - a_perp * sx_formula / strong
assert abs(gamma_strong / gamma_mean_field - 1) < 3e-3
assert abs(gamma_strong / gamma_low - 1) > 0.03

# ---- transverse strain ----
strain = 5.0
gamma_strain = static_response(weak, **model, E=strain)
strain_exact = (gamma_strain - gn) / (gamma_exact - gn) - 1
strain_formula = D / (D + strain) - 1
assert abs(strain_exact - strain_formula) < 2e-5

# ---- axial static field: driven matrix element and Larmor frequency ----
bz = 0.010
b = ge * bz
gamma_perp = gn + 2 * ge * a_perp * D / (D**2 - b**2)
gamma_z = gn - ge * a_perp**2 / (D**2 - b**2)
H_static = hamiltonian((0, 0, bz), **model)
levels, vectors = np.linalg.eigh(H_static)
e_up, up = dressed_state(levels, vectors, 2)
e_down, down = dressed_state(levels, vectors, 3)
drive_operator = ge * S[0] - gn * I[0]
gamma_driven = 2 * abs(up.conj() @ drive_operator @ down)
assert abs(gamma_driven / abs(gamma_perp) - 1) < 2e-3
assert abs(gamma_driven / abs(gamma_low) - 1) > 5e-3
larmor = abs(e_up - e_down)
shift_exact = (e_up - e_down) + gn * bz
shift_formula = ge * bz * a_perp**2 / (D**2 - b**2)
assert abs(shift_exact / shift_formula - 1) < 1e-2

# ---- I=1 nucleus with quadrupole coupling, both hyperfine signs ----
S1, I1 = operators(1)
gn1 = 3.1
triplet = []
for a1 in (-2.7, 2.7):
    H1 = hamiltonian((0, 0, 0.001), D, ge, gn1, -2.1, a1, P=-5.0, spin=1)
    e1, v1 = np.linalg.eigh(H1)
    _, plus = dressed_state(e1, v1, 3)
    _, zero = dressed_state(e1, v1, 4)
    element = np.sqrt(2) * abs(plus.conj() @ (ge * S1[0] - gn1 * I1[0]) @ zero)
    expected = abs(gn1 + 2 * ge * a1 / D)
    assert abs(element / expected - 1) < 2e-3
    triplet.append(element / gn1)

# ---- tilted static field ----
tilt = np.radians(1.0)
tilted = (bz * np.sin(tilt), 0, bz * np.cos(tilt))
_, tilted_states = np.linalg.eigh(hamiltonian(tilted, **model))
low = tilted_states[:, 0]
axis_exact = (np.real(low.conj() @ I[0] @ low)
              / np.real(low.conj() @ I[2] @ low))
axis_formula = gamma_perp * tilted[0] / (gamma_z * tilted[2])
assert abs(axis_exact / axis_formula - 1) < 3e-3

# ---- time propagation of all six levels under a resonant drive ----
b1 = 1e-4
rabi_formula = abs(gamma_perp) * b1 / 2
pi_time = 1 / (2 * rabi_formula)
steps_per_period = 200
dt = 1 / (larmor * steps_per_period)
pi_steps = int(round(pi_time / dt))
U = np.eye(6, dtype=complex)
for step in range(pi_steps):
    amplitude = b1 * np.sin(2 * np.pi * (step + 0.5) / steps_per_period)
    w, v = np.linalg.eigh(H_static + amplitude * drive_operator)
    U = (v * np.exp(-2j * np.pi * w * dt)) @ v.conj().T @ U
    if step + 1 == steps_per_period:
        U_period = U.copy()
flip = abs(up.conj() @ U @ down)**2
phases, modes = np.linalg.eig(U_period)
weight = np.sum(np.abs(modes[2:4])**2, axis=0)
pair = np.argsort(weight)[-2:]
rabi_exact = (abs(np.angle(phases[pair[0]] / phases[pair[1]]))
              * larmor / (2 * np.pi))
assert abs(rabi_exact / rabi_formula - 1) < 4e-3
assert flip > 0.99
bare_pi_time = 1 / (abs(gn) * b1)

# ---- sizes of effects outside the simple formula (rough inputs) ----
drift_per_kelvin, warming = -0.07, 50.0
drift_effect = D / (D + drift_per_kelvin * warming) - 1
t1_ms = 5.0
relaxation = 1 - np.exp(-pi_time / (1000 * t1_ms))
temperature = 300.0
boltzmann = np.exp(-const.h * D * 1e6 / (const.k * temperature))
population = 1 / (1 + 2 * boltzmann)

print(f"D = {D:.0f} MHz (rough)")
print(f"A_perp = {a_perp:.1f} MHz (rough)")
print(f"A_par = {a_par:.1f} MHz (rough)")
print(f"gamma_n = {gn:.1f} MHz/T (rough)")
print(f"gamma_e, free electron = {ge:.1f} MHz/T")
print(f"alpha, low field = {alpha:.3f}")
print(f"1 + alpha = {1 + alpha:.3f}")
print(f"gamma_perp, low-field formula = {gamma_low:.3f} MHz/T")
print(f"gamma_perp, diagonalization = {gamma_exact:.3f} MHz/T")
print(f"response factor if A_perp changes sign = {flipped / gn:.3f}")
print(f"remainder ratio on halving the coupling = {error_ratio:.2f}")
print(f"A_par correction to alpha, exact = {100 * par_exact:.4f} %")
print(f"A_par correction to alpha, formula = {100 * par_formula:.4f} %")
print(f"strong transverse field = {1000 * strong:.0f} mT")
print(f"<Sx> in that field = {sx_exact:.4f}")
print(f"gamma_perp there, diagonalization = {gamma_strong:.3f} MHz/T")
print(f"gamma_perp there, mean field = {gamma_mean_field:.3f} MHz/T")
print(f"axial static field = {1000 * bz:.0f} mT")
print(f"gamma_e Bz = {b:.2f} MHz")
print(f"gamma_perp at this Bz, formula = {gamma_perp:.3f} MHz/T")
print(f"|gamma_perp| at this Bz, dressed states = {gamma_driven:.3f} MHz/T")
print(f"rise of |alpha| from Bz = {100 * (D**2 / (D**2 - b**2) - 1):.3f} %")
print(f"gamma_z at this Bz, formula = {gamma_z:.4f} MHz/T")
print(f"nuclear resonance frequency = {1000 * larmor:.3f} kHz")
print(f"hyperfine part of it, exact = {1000 * shift_exact:.4f} kHz")
print(f"hyperfine part of it, formula = {1000 * shift_formula:.4f} kHz")
print(f"drive amplitude B1 = {1000 * b1:.1f} mT")
print(f"Rabi frequency, formula = {1000 * rabi_formula:.4f} kHz")
print(f"Rabi frequency, propagation = {1000 * rabi_exact:.4f} kHz")
print(f"pi time in ms=0 = {pi_time:.1f} us")
print(f"pi time of a bare nucleus = {bare_pi_time:.1f} us")
print(f"flip probability after the pi time = {flip:.4f}")
print(f"I=1 test, response factor, A_perp=-2.7 MHz: {triplet[0]:.3f} (size)")
print(f"I=1 test, response factor, A_perp=+2.7 MHz: {triplet[1]:.3f} (size)")
print(f"field tilt = {np.degrees(tilt):.1f} deg")
print(f"<Ix>/<Iz>, diagonalization = {axis_exact:.4f}")
print(f"<Ix>/<Iz>, formula = {axis_formula:.4f}")
print(f"nuclear axis tilt = {np.degrees(np.arctan(abs(axis_exact))):.2f} deg")
print(f"strain E = {strain:.0f} MHz (rough)")
print(f"strain change of alpha, field along x = {100 * strain_exact:.3f} %")
print(f"thermal drift of D = {drift_per_kelvin:.2f} MHz/K (rough)")
print(f"change of alpha from D alone on warming by {warming:.0f} K = "
      f"{100 * drift_effect:.3f} %")
print(f"electron relaxation time = {t1_ms:.0f} ms (rough)")
print(f"decay of excess population in the pi time = {100 * relaxation:.2f} %")
print(f"thermal ms=0 population at {temperature:.0f} K = {population:.5f}")
print("no test failed")
```

Output:

```
D = 2870 MHz (rough)
A_perp = 3.7 MHz (rough)
A_par = 3.0 MHz (rough)
gamma_n = -4.3 MHz/T (rough)
gamma_e, free electron = 28025.0 MHz/T
alpha, low field = -16.805
1 + alpha = -15.805
gamma_perp, low-field formula = 67.959 MHz/T
gamma_perp, diagonalization = 67.997 MHz/T
response factor if A_perp changes sign = 17.813
remainder ratio on halving the coupling = 15.95
A_par correction to alpha, exact = 0.0521 %
A_par correction to alpha, formula = 0.0523 %
strong transverse field = 20 mT
<Sx> in that field = -0.3638
gamma_perp there, diagonalization = 63.041 MHz/T
gamma_perp there, mean field = 63.007 MHz/T
axial static field = 10 mT
gamma_e Bz = 280.25 MHz
gamma_perp at this Bz, formula = 68.655 MHz/T
|gamma_perp| at this Bz, dressed states = 68.694 MHz/T
rise of |alpha| from Bz = 0.963 %
gamma_z at this Bz, formula = -4.3470 MHz/T
nuclear resonance frequency = 43.471 kHz
hyperfine part of it, exact = 0.4707 kHz
hyperfine part of it, formula = 0.4703 kHz
drive amplitude B1 = 0.1 mT
Rabi frequency, formula = 3.4328 kHz
Rabi frequency, propagation = 3.4339 kHz
pi time in ms=0 = 145.7 us
pi time of a bare nucleus = 2325.6 us
flip probability after the pi time = 0.9989
I=1 test, response factor, A_perp=-2.7 MHz: 16.005 (size)
I=1 test, response factor, A_perp=+2.7 MHz: 18.005 (size)
field tilt = 1.0 deg
<Ix>/<Iz>, diagonalization = -0.2758
<Ix>/<Iz>, formula = -0.2757
nuclear axis tilt = 15.42 deg
strain E = 5 MHz (rough)
strain change of alpha, field along x = -0.174 %
thermal drift of D = -0.07 MHz/K (rough)
change of alpha from D alone on warming by 50 K = 0.122 %
electron relaxation time = 5 ms (rough)
decay of excess population in the pi time = 2.87 %
thermal ms=0 population at 300 K = 0.33344
no test failed
```
